# Dipole bremsstrahlung in a Coulomb field: the Gaunt factor and its limits: test program

```python
# Sommerfeld dipole bremsstrahlung, Hartree units, V=-Z/x, eta=Z/k, r=kf/ki, w=(ki^2-kf^2)/2.
# Result under test: dsigma/dw = sigK*g, sigK = 16 pi alpha^3 Z^2/(3 sqrt3 ki^2 w),
#   g = pi sqrt3 X/[(e^{2 pi eta_i}-1)(1-e^{-2 pi eta_f})], X = xi d|F|^2/dxi,
#   F = 2F1(i eta_f, i eta_i; 1; xi), xi = -4 ki kf/(ki-kf)^2, L = ln[(ki+kf)/(ki-kf)],
# with its Born, Elwert, soft-photon and Kramers limits.
# D = <f|Z xhat/x^2|i> is the acceleration matrix element, J the Nordsieck integral.
import numpy as np, mpmath as mp, sympy as sp
from scipy.special import loggamma, gammaln, erfc, eval_legendre
from scipy.integrate import simpson, quad
from scipy.optimize import minimize_scalar
from scipy.constants import alpha, physical_constants as pc
mp.mp.dps = 30
pi, s3 = mp.pi, mp.sqrt(3)

def F_dF(ei, ef, z):
    a, b = mp.mpc(0, ef), mp.mpc(0, ei)
    kw = dict(maxprec=20000, maxterms=10**6)
    return mp.hyp2f1(a, b, 1, z, **kw), a*b*mp.hyp2f1(a+1, b+1, 2, z, **kw)
def xi_of(r): return -4*r/(1-r)**2
def X_of(ei, ef):
    ei, ef = mp.mpf(ei), mp.mpf(ef)
    xi = xi_of(ei/ef); F, dF = F_dF(ei, ef, xi)
    return 2*xi*mp.re(mp.conj(F)*dF)
def gaunt(ei, ef): return pi*s3*X_of(ei, ef)/(mp.expm1(2*pi*ei)*(-mp.expm1(-2*pi*ef)))
def Llog(ei, ef): return mp.log((mp.mpf(ef)+ei)/(mp.mpf(ef)-ei))
def born(ei, ef): return s3/pi*Llog(ei, ef)
def elwert(ei, ef): return born(ei, ef)*ef/ei*mp.expm1(-2*pi*ei)/mp.expm1(-2*pi*ef)
def N2(e): return 2*pi*e/(-mp.expm1(-2*pi*e))
def NN(ei, ef): return N2(ei)*N2(ef)*mp.exp(-2*pi*ei)
def D2_closed(Z, ki, kf, c):
    ei, ef = Z/ki, Z/kf
    ni, nf = [0, 1], [mp.sqrt(1-c*c), c]
    q = [ki*ni[j]-kf*nf[j] for j in range(2)]; q2 = q[0]**2+q[1]**2
    z = 1-q2/(ki-kf)**2; F, dF = F_dF(ei, ef, z)
    v = [-1j*Z*q[j]*F+ki*kf*(1-z)*(ni[j]-nf[j])*dF for j in range(2)]
    return NN(ei, ef)*16*pi**2*(abs(v[0])**2+abs(v[1])**2)/q2**2
def dsigma(Z, ki, kf):  # golden-rule prefactor times angular integral of |D|^2
    ei, ef, w = Z/ki, Z/kf, (ki*ki-kf*kf)/2
    return alpha**3*kf/(6*pi**3*ki*w)*NN(ei, ef)*8*pi**3*X_of(ei, ef)
def close(x, y, tol): assert abs(x-y) <= tol*abs(y), (x, y)

# ---- partial waves: power-series start, Numerov, smooth window for the oscillating tail
h, LM, n0 = 0.01, 36, 300
x = h*np.arange(27001); xs = np.maximum(x, h)[:, None]; ell = np.arange(LM+1)
def coulomb(Z, k):
    eta = -Z/k; rho = k*x[:n0+1, None]
    t2 = np.zeros((n0+1, LM+1)); t1 = np.ones_like(t2); s = t1.copy()
    for n in range(1, 90):
        t1, t2 = (2*eta*rho*t1-rho**2*t2)/(n*(n+2*ell+1)), t1
        s += t1
    lg = loggamma(ell+1+1j*eta)
    u = np.zeros((len(x), LM+1))
    u[:n0+1] = np.exp(ell*np.log(2)-np.pi*eta/2+lg.real-gammaln(2*ell+2))*rho**(ell+1)*s
    w = 1-h*h*(ell*(ell+1)/xs**2-2*Z/xs-k*k)/12
    for n in range(n0, len(x)-1):
        u[n+1] = ((12-10*w[n])*u[n]-w[n-1]*u[n-1])/w[n+1]
    return u, lg.imag
def partial_waves(Z, ki, kf):
    ui, si = coulomb(Z, ki); uf, sf = coulomb(Z, kf)
    assert abs(ui[4000, 2]-float(mp.coulombf(2, -Z/ki, ki*x[4000]))) < 1e-6
    wt = 0.5*erfc((xs-150)/20)/xs**2
    up = simpson(ui[:, :-1]*uf[:, 1:]*wt, dx=h, axis=0)
    dn = simpson(ui[:, 1:]*uf[:, :-1]*wt, dx=h, axis=0)
    l = ell[:-1]
    terms = 2*np.sqrt(3)/(np.pi*ki*kf)*(l+1)*(up**2+dn**2)
    au = -1j*(l+1)*np.exp(1j*(si[:-1]+sf[1:]))*up
    ad = 1j*(l+1)*np.exp(1j*(si[1:]+sf[:-1]))*dn
    def D2(c):
        P0, P1 = eval_legendre(l, c), eval_legendre(l+1, c)
        Di, Df = np.sum(au*P1+ad*P0), np.sum(au*P0+ad*P1)
        m = (abs(Di)**2+abs(Df)**2-2*c*(Di*np.conj(Df)).real)/(1-c*c)
        return (4*np.pi*Z/(ki*kf))**2*m
    return terms, D2
for Z, ki, kf in [(1., 1., .5), (-1., 1.2, .6), (1., 1/.6, 1.)]:
    terms, D2 = partial_waves(Z, ki, kf); g = gaunt(Z/ki, Z/kf)
    close(terms.sum(), g, 1e-6)
    for c in (-0.8, 0.1, 0.9): close(D2(c), D2_closed(Z, ki, kf, mp.mpf(c)), 1e-5)
    ang = 2*pi*mp.quad(lambda c: D2_closed(Z, ki, kf, c), [-1, 0.5, 1], method='gauss-legendre', maxdegree=3)
    close(s3*ki*kf/(32*pi**4*Z*Z)*ang, g, 1e-8)
    print(f"eta_i={Z/ki:.4f} eta_f={Z/kf:.4f}: g partial waves={terms.sum():.7f}, closed={float(g):.7f}")
print("last case, terms l=0..3:", " ".join(f"{t:.6f}" for t in terms[:4]))

# ---- Nordsieck integral: closed form against 3D quadrature, gradient, on-shell overlap
dot = lambda u, v: sum(p*q for p, q in zip(u, v))
def Jn(lam, K, kf, q, ei, ef, shell):
    a, b = mp.mpc(0, ef), mp.mpc(0, ei); Kn, fn = mp.sqrt(dot(K, K)), mp.sqrt(dot(kf, kf))
    A = dot(q, q)+lam**2; B = -2*(dot(q, K)+1j*lam*Kn); C = 2*(dot(q, kf)-1j*lam*fn)
    D0 = -2*(dot(K, kf)+Kn*fn); z = (B*C-A*D0)/((A+B)*(A+C))
    fb = mp.exp(-pi*ei)*mp.power(-(A+B), -b) if shell else mp.power(A+B, -b)
    return 4*pi*mp.power(A, a+b-1)*mp.power(A+C, -a)*fb*mp.hyp2f1(a, b, 1, z)
def M1(a, w):
    t = np.ones_like(w); s = t.copy()
    for n in range(120):
        t = t*(a+n)*w/(n+1)**2; s = s+t
    return s
K, kfv, qv, lam = [0., 0., .6], [.3, 0., .25], [.2, .3, -.4], 2.0
gr, wr = np.polynomial.legendre.leggauss(60); gc, wc = np.polynomial.legendre.leggauss(32)
R, Cc, Ph = np.meshgrid(9*(gr+1), gc, 2*np.pi*np.arange(24)/24, indexing='ij')
W = (9*wr)[:, None, None]*wc[None, :, None]*2*np.pi/24
Sn = np.sqrt(1-Cc**2); rv = [R*Sn*np.cos(Ph), R*Sn*np.sin(Ph), R*Cc]
Jq = np.sum(W*R*np.exp(-lam*R+1j*dot(qv, rv))*M1(1.3j, 1j*(np.linalg.norm(kfv)*R+dot(kfv, rv)))
            * M1(0.7j, 1j*(0.6*R-dot(K, rv))))
Jc = Jn(lam, K, kfv, qv, 0.7, 1.3, False); close(Jq, Jc, 1e-8)
print(f"J (lambda=2) quadrature={Jq:.8f}, closed={complex(Jc):.8f} bohr^2")
Z, ki, kf, c = mp.mpf(1), mp.mpf(1), mp.mpf('0.5'), mp.mpf('0.6')
kv, fv = [0, 0, ki], [kf*mp.sqrt(1-c*c), 0, kf*c]; qq = [p-q for p, q in zip(kv, fv)]
grad = [mp.diff(lambda t: Jn(0, [kv[m]+(t if m == j else 0) for m in range(3)], fv, qq, 1, 2, True), 0)
        for j in range(3)]
close(((ki**2-kf**2)/2*ki)**2*N2(1)*N2(2)*sum(abs(v)**2 for v in grad), D2_closed(Z, ki, kf, c), 1e-12)
assert abs(mp.diff(lambda t: Jn(t, kv, fv, qq, 1, 2, True), 0)) < 1e-12
assert abs(mp.diff(lambda t: Jn(t, kv, fv, qq, 1, 2.5, True), 0)) > 1e-2  # unequal charges overlap

# ---- prefactor: soft Larmor emission times Rutherford, per e-fold of minimum momentum transfer
Z, k = mp.mpf(2), mp.mpf(3)
wds = lambda w: w*dsigma(Z, k, mp.sqrt(k*k-2*w))
clas = mp.quad(lambda t: 2*alpha**3/(3*pi)*(2*k*mp.sin(t/2))**2*Z**2/(4*k**4*mp.sin(t/2)**4)
               * 2*pi*mp.sin(t), [1e-4, 1e-4*mp.e])
slope = wds(mp.mpf('1e-7')/mp.e)-wds(mp.mpf('1e-7')); close(slope, clas, 1e-4)
print(f"Z=2,k=3: d(w dsigma/dw)/dln(1/w)={float(slope):.6e}, Larmor-Rutherford={float(clas):.6e} bohr^2")

# ---- Born and Elwert
for r in (0.2, 0.7):
    close((gaunt(1e-4, 1e-4/r)/born(1e-4, 1e-4/r)-1), pi*1e-4*(1/r-1), 5e-3)
def cfun(r):
    lm = 2*np.log((1+r)/(1-r)); I = lambda n: quad(lambda t: -t**n/np.expm1(-t), 0, lm, epsabs=0, epsrel=1e-12)[0]
    return -(1+r)**2*lm**2/(6*r*r)+2*I(1)/r-I(2)/(r*lm)-np.pi**2/3
for r in (0.001, 0.01, 0.1, 0.3, 0.5, 0.8, 0.95, 0.999):
    e = mp.mpf('0.01'); assert abs((gaunt(e, e/r)/elwert(e, e/r)-1)/e**2-cfun(r)) < 1e-3
c0 = (10-np.pi**2)/3; assert abs(cfun(1e-4)-c0) < 1e-3
close(cfun(1-1e-7), -mp.zeta(3)/mp.log(2e7), 1e-4)
cmax = max(abs(cfun(r)) for r in 1-np.logspace(-8, -1e-3, 300)); assert cmax < 0.3
mn = minimize_scalar(cfun, bounds=(0.5, 0.9999), method='bounded')
print(f"c(r->0)={cfun(1e-4):.4f}, (10-pi^2)/3={c0:.4f}, c(0.6)={cfun(0.6):.4f}")
print(f"min c={mn.fun:.4f} at r={mn.x:.3f}; max|c| on grid={cmax:.4f}")
zt = -4j
gtip = pi*s3*2*mp.re(mp.conj(mp.hyp1f1(1j, 1, zt))*zt*1j*mp.hyp1f1(1+1j, 2, zt))/mp.expm1(2*pi)
close(gaunt(1, 1e6), gtip, 1e-4)
print(f"tip eta_i=1: g={float(gtip):.5f}, Elwert={float(elwert(1, 1e6)):.5f}")
for ei, ef in [(0.01, 0.02), (0.01, 10.)]:
    print(f"eta_i={ei} eta_f={ef}: g={float(gaunt(ei,ef)):.6f} Born={float(born(ei,ef)):.6f} Elwert={float(elwert(ei,ef)):.6f}")
assert gaunt(0.01, 10.)/born(0.01, 10.) > 50

# ---- soft photons, w/E_i = 1e-6
u = mp.mpf('1e-6'); ei = mp.mpf(2); ef = ei/mp.sqrt(1-u); g = gaunt(ei, ef)
gs = s3/pi*(Llog(ei, ef)-mp.euler-mp.re(mp.psi(0, 1+1j*ei))); assert abs(g-gs) < 1e-4
gbare = 4*pi*s3*Llog(ei, ef)*ei*ef/(mp.expm1(2*pi*ei)*(-mp.expm1(-2*pi*ef)))
assert gbare/g < 1e-3 and abs(elwert(ei, ef)/g-1) < 0.15
print(f"soft eta=2,w/E=1e-6: g={float(g):.5f} soft={float(gs):.5f} Elwert={float(elwert(ei,ef)):.5f} bareX2={float(gbare):.5f}")
ei = mp.mpf(50); g = gaunt(ei, ei/mp.sqrt(1-u)); gcl = s3/pi*(mp.log(4/(u*ei))-mp.euler)
assert abs(g-gcl) < 2e-3
print(f"soft eta=50,w/E=1e-6: g={float(g):.4f} classical log={float(gcl):.4f}")

# ---- Kramers: loop integral, saddle algebra (eta_i=1), asymptotics
t = 0.5+0.5625*np.exp(2j*np.pi*(np.arange(4000)+0.5)/4000)
close(np.mean((1-1/t)**(-1.5j)*(1+8*t)**(-3j)*(t-0.5)/t), F_dF(1.5, 3, -8)[0], 1e-9)
r, T = sp.symbols('r T', positive=True)
xi, t0 = -4*r/(1-r)**2, (1-r)/2; tt = t0+T
dPhi = 1/(tt*(1-tt))+xi/r/(1-xi*tt); uu = xi*tt/r/(1-xi*tt)
co = [sp.factor(sp.diff(dPhi, T, n).subs(T, 0)/sp.factorial(n)) for n in range(5)]
assert co[0] == 0 and co[1] == 0 and sp.simplify(co[2]-16/(1-r**2)**2) == 0
u1 = sp.factor(sp.diff(uu, T).subs(T, 0)); assert sp.simplify(-u1/t0**2/co[2]-1) == 0
y = sp.factor(3*co[3]/(4*co[2]))*T+sp.factor(3*co[4]/(5*co[2]))*T**2
G = sp.factor((uu-uu.subs(T, 0))/tt*t0/u1)
beta3 = sp.diff(G*(1+y)**sp.Rational(-4, 3), T, 3).subs(T, 0)/6
assert sp.simplify(beta3-4*(1+r**2)/(5*(1-r**2)**2)) == 0
close(mp.airyai(0)*mp.airyai(0, derivative=1), -1/(2*pi*s3), 1e-20)
ck = mp.gamma(mp.mpf(1)/3)/(5*mp.cbrt(12)*mp.gamma(mp.mpf(2)/3))
close(-mp.airyai(0)/mp.airyai(0, derivative=1)*4/5/mp.cbrt(256), ck, 1e-20)
gk = lambda e, r: 1+ck*(1+r*r)/mp.cbrt((1-r*r)*e)**2
print(f"Kramers correction coefficient={float(ck):.6f}")
for rr in (0.1, 0.5):
    res = []
    for e in (30, 240):
        g = gaunt(e, e/rr); res.append(g-gk(e, rr))
        print(f"eta_i={e} r={rr}: g={float(g):.6f} two-term={float(gk(e,rr)):.6f}")
    close(g-1, gk(240, rr)-1, 0.02)
    close(res[0]/res[1], 16, 0.15)   # remainder falls as eta^(-4/3)

# ---- worked example
Z, E, w = mp.mpf(6), mp.mpf(50), mp.mpf(32)
ki, kf = mp.sqrt(2*E), mp.sqrt(2*(E-w)); ei, ef = Z/ki, Z/kf; xv = xi_of(kf/ki)
F, dF = F_dF(ei, ef, xv); g = gaunt(ei, ef); sK = 16*pi*alpha**3*Z**2/(3*s3*ki**2*w)
close(dsigma(Z, ki, kf), sK*g, 1e-12); close(terms.sum(), g, 1e-6)
eV = pc['Hartree energy in eV'][0]; barn = pc['Bohr radius'][0]**2/1e-28
f = float
print(f"example: Z={f(Z):.0f}, E_i={f(E):.0f} Ha ({f(E)*eV:.1f} eV), w={f(w):.0f} Ha ({f(w)*eV:.1f} eV)")
print(f"alpha={alpha:.9f}, v_i/c={f(ki)*alpha:.4f}")
print(f"k_i={f(ki):.4f}, k_f={f(kf):.4f} 1/bohr; eta_i={f(ei):.4f}, eta_f={f(ef):.4f}")
print(f"r={f(kf/ki):.4f}, xi={f(xv):.4f}, L={f(Llog(ei,ef)):.6f}")
print(f"F={complex(F):.6f}, dF/dxi={complex(dF):.6f}, X={f(X_of(ei,ef)):.6f}")
print(f"e^(2pi eta_i)-1={f(mp.expm1(2*pi*ei)):.5f}, 1-e^(-2pi eta_i)={f(-mp.expm1(-2*pi*ei)):.6f}")
print(f"1-e^(-2pi eta_f)={f(-mp.expm1(-2*pi*ef)):.6f}, Elwert factor={f(elwert(ei,ef)/born(ei,ef)):.6f}")
print(f"g={f(g):.6f}, Born={f(born(ei,ef)):.6f}, Elwert={f(elwert(ei,ef)):.6f}, two-term Kramers={f(gk(ei,kf/ki)):.6f}")
print(f"g/g_E-1={f(g/elwert(ei,ef)-1):.5f}, c(r) eta_i^2={cfun(f(kf/ki))*f(ei)**2:.5f}")
print(f"sigK={f(sK):.6e}, dsigma/dw={f(sK*g):.6e} bohr^2/Ha")
print(f"w dsigma/dw={f(w*sK*g):.6e} bohr^2 = {f(w*sK*g)*barn:.2f} barn")
print("PASS")
```

Printed output:

```
eta_i=1.0000 eta_f=2.0000: g partial waves=1.1793229, closed=1.1793229
eta_i=-0.8333 eta_f=-1.6667: g partial waves=0.0063000, closed=0.0063000
eta_i=0.6000 eta_f=1.0000: g partial waves=1.2270025, closed=1.2270025
last case, terms l=0..3: 0.668523 0.342346 0.135872 0.050891
J (lambda=2) quadrature=1.30607215-0.24312355j, closed=1.30607215-0.24312355j bohr^2
Z=2,k=3: d(w dsigma/dw)/dln(1/w)=9.211112e-07, Larmor-Rutherford=9.211115e-07 bohr^2
c(r->0)=0.0435, (10-pi^2)/3=0.0435, c(0.6)=-0.0438
min c=-0.2076 at r=0.973; max|c| on grid=0.2076
tip eta_i=1: g=1.10396, Elwert=1.10060
eta_i=0.01 eta_f=0.02: g=0.624718 Born=0.605697 Elwert=0.624719
eta_i=0.01 eta_f=10.0: g=0.067151 Born=0.001103 Elwert=0.067150
soft eta=2,w/E=1e-6: g=7.66901 soft=7.66898 Elwert=8.38120 bareX2=0.00462
soft eta=50,w/E=1e-6: g=5.9066 classical log=5.9061
Kramers correction coefficient=0.172826
eta_i=30 r=0.1: g=1.017650 two-term=1.018201
eta_i=240 r=0.1: g=1.004517 two-term=1.004550
eta_i=30 r=0.5: g=1.026506 two-term=1.027106
eta_i=240 r=0.5: g=1.006740 two-term=1.006776
example: Z=6, E_i=50 Ha (1360.6 eV), w=32 Ha (870.8 eV)
alpha=0.007297353, v_i/c=0.0730
k_i=10.0000, k_f=6.0000 1/bohr; eta_i=0.6000, eta_f=1.0000
r=0.6000, xi=-15.0000, L=1.386294
F=1.657014-3.553241j, dF/dxi=0.104457+0.138187j, X=9.537736
e^(2pi eta_i)-1=42.37621, 1-e^(-2pi eta_i)=0.976946
1-e^(-2pi eta_f)=0.998133, Elwert factor=1.631289
g=1.227003, Born=0.764304, Elwert=1.246801, two-term Kramers=1.444898
g/g_E-1=-0.01588, c(r) eta_i^2=-0.01578
sigK=4.228988e-08, dsigma/dw=5.188979e-08 bohr^2/Ha
w dsigma/dw=1.660473e-06 bohr^2 = 46.50 barn
PASS
```
